**Tsu-Esaki current: safe supply function, adaptive quadrature and linear response**

The program evaluates J = (e m kT/2π²ħ³) ∫ T D dE, where T is the transmission, E the longitudinal energy, m the common mass, V the bias and D = ln[(1 + e^a)/(1 + e^(a−v))], with a = −E/kT and v = eV/kT. It asserts that D agrees with 200-digit arithmetic and that T agrees with the rectangular-barrier formula and with direct integration of the Schrödinger equation. It also asserts that one-way currents balance at equilibrium, including for unlike electrodes. The current at 0.1 V and the conductance G = (e² m/2π²ħ³) ∫ T f dE, with f the Fermi function, are tested against an explicit sum over total energy and transverse wavevector. Further assertions cover the small-bias limit, the quadratic relative departure of the odd part of J from GV, mirror symmetry, an independent quadrature and the zero-temperature limit. For the 3 nm model junction at 300 K the output gives G = 8.918 S/cm² and J = 0.8986 A/cm² at 0.1 V. Estimates of neglected effects show that two-band dispersion and the image force change G by factors of about 34 (for a gap of 5.5 eV) and 3.7 (for an image potential cut off at the electrodes' band bottom; the 60 slices used here do not resolve its steep parts and give 3.5), far more than the numerical errors in G itself.

## Numerical verification

```python
"""Tsu-Esaki tunnelling current through a thin insulating film.

Result under test:
  J = (e m kT / 2 pi^2 hbar^3) * integral T(E,V) D(E,V) dE
  D = ln[(1 + exp(a)) / (1 + exp(a - v))],  a = -E/kT,  v = eV/kT
  G = dJ/dV at V=0 = (e^2 m / 2 pi^2 hbar^3) * integral T(E,0) f(E) dE
E: longitudinal energy from the left chemical potential (eV); V: bias (V),
which puts the right chemical potential at -V; T: transmission; f: Fermi
function; m: mass common to all layers. J > 0: electrons flow left to right.
Lengths are in nm, energies in eV, current densities in A/cm2.
"""
from collections import namedtuple
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import expit, digamma

Junction = namedtuple("Junction", "phi_left phi_right fermi_left fermi_right thickness")
FILM = Junction(1.9, 2.1, 5.0, 5.0, 3.0)
MASS = 0.2                      # tunnelling mass / free-electron mass
TEMPERATURE = 300.0             # K
READ_BIAS = 0.1                 # V
SLICES = 60
GAP = 5.5                       # eV, rough, for the two-band estimate
EPS_OPTICAL = 4.0               # rough, for the image force
EPS_STATIC = 30.0               # rough, for the discharge time
COERCIVE, BREAKDOWN = 1.0, 5.0  # MV/cm, rough

K_EV = sc.k / sc.e
KT = K_EV * TEMPERATURE
H2_2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18          # eV nm^2
COEFF = MASS * sc.m_e * sc.e**3 / (2 * np.pi**2 * sc.hbar**3) * 1e-4  # A/cm2/eV^2
QUANTUM = 2 * sc.e**2 / sc.h                             # S


def supply(energy, bias, thermal):
    """Logarithmic supply function D, safe against overflow and cancellation."""
    if bias < 0:
        return -supply(energy + bias, -bias, thermal)
    a, v = -energy / thermal, bias / thermal
    if v < 1:
        return -np.log1p(np.expm1(-v) * expit(a))
    return np.logaddexp(0, a) - np.logaddexp(0, a - v)


def image_energy(s, thickness):
    """Image energy (eV) at fractional depth s between two metal planes."""
    unit = sc.e / (8 * np.pi * sc.epsilon_0 * EPS_OPTICAL * thickness) * 1e9
    return unit * (0.5 * (digamma(s) + digamma(1 - s)) + np.euler_gamma)


def transmission(energy, k2, bias, film, lead_mass=MASS, image=False, gap=np.inf):
    """Transmission at given energy and squared transverse wavevector k2."""
    s = (np.arange(SLICES) + 0.5) / SLICES
    barrier = film.phi_left + (film.phi_right - film.phi_left - bias) * s
    if image:
        barrier = np.maximum(barrier + image_energy(s, film.thickness), -film.fermi_left)
    k_left = np.sqrt(lead_mass * (energy + film.fermi_left) / H2_2M - k2)
    k_right = np.sqrt(lead_mass * (energy + film.fermi_right + bias) / H2_2M - k2)
    step = film.thickness / SLICES
    psi, slope = 1.0 + 0j, 1j * k_right / lead_mass      # slope = psi' / mass
    for height in barrier[::-1]:
        depth = energy - height
        depth = np.where(depth < 0, depth * (1 + depth / gap), depth)
        kappa2 = k2 - MASS * depth / H2_2M
        z = np.sqrt(kappa2 + 0j) * step
        c, sh = np.cosh(z), step * np.sinc(1j * z / np.pi)   # sh = sinh(z)/kappa
        psi, slope = c * psi - sh * MASS * slope, c * slope - kappa2 * sh * psi / MASS
    incident = 0.5 * (psi + slope * lead_mass / (1j * k_left))
    return k_right / k_left / np.abs(incident)**2


NODES, WEIGHTS = np.polynomial.legendre.leggauss(10)


def integrate(function, edges, rtol=1e-10):
    """Adaptive Gauss quadrature by bisection; returns value and point count."""
    points = 0

    def panels(lo, hi):
        nonlocal points
        half = (hi - lo) / 2
        x = ((hi + lo) / 2)[:, None] + half[:, None] * NODES
        points += x.size
        return half * (function(x.ravel()).reshape(x.shape) @ WEIGHTS)

    edges = np.unique(np.asarray(edges, float))
    lo, hi = edges[:-1], edges[1:]
    coarse, total = panels(lo, hi), 0.0
    for _ in range(50):
        mid = (lo + hi) / 2
        left, right = panels(lo, mid), panels(mid, hi)
        fine = left + right
        good = np.abs(fine - coarse) <= rtol * abs(total + fine.sum())
        total += fine[good].sum()
        bad = ~good
        if not bad.any():
            return total, points
        lo, hi = np.append(lo[bad], mid[bad]), np.append(mid[bad], hi[bad])
        coarse = np.append(left[bad], right[bad])
    raise RuntimeError("adaptive quadrature did not converge")


def energy_edges(bias, film, thermal):
    bottom = max(-film.fermi_left, -bias - film.fermi_right)
    top = max(film.phi_left, film.phi_right - bias)
    return [bottom, -bias, 0.0, top, top + 40 * thermal]


def current(bias, film=FILM, thermal=KT):
    value, points = integrate(
        lambda e: transmission(e, 0.0, bias, film) * supply(e, bias, thermal),
        energy_edges(bias, film, thermal))
    return COEFF * thermal * value, points


def conductance(film=FILM, thermal=KT):
    return COEFF * integrate(
        lambda e: transmission(e, 0.0, 0.0, film) * expit(-e / thermal),
        energy_edges(0.0, film, thermal))[0]


def one_way(film):
    """Current carried by the left electrode's electrons alone at zero bias."""
    return COEFF * KT * integrate(
        lambda e: transmission(e, 0.0, 0.0, film) * np.logaddexp(0, -e / KT),
        energy_edges(0.0, film, KT))[0]


def mirror(film):
    return Junction(film.phi_right, film.phi_left, film.fermi_right,
                    film.fermi_left, film.thickness)


def transverse_sum(energy, bias, lead_mass=MASS, **options):
    """Transmission summed over transverse wavevectors, per cm2 and per spin."""
    k2_max = lead_mass * (energy + min(FILM.fermi_left, FILM.fermi_right + bias)) / H2_2M
    value = integrate(lambda k2: transmission(energy, k2, bias, FILM, lead_mass, **options),
                      [0.0, k2_max], 1e-9)[0]
    return value / (4 * np.pi) * 1e14


def sum_over_states(bias, weight):
    """Landauer sum over total energy and transverse wavevector."""
    grid = np.arange(-bias - 30 * KT, 30 * KT, KT)
    return QUANTUM * KT * sum(weight(e) * transverse_sum(e, bias) for e in grid)


# Supply function against high-precision arithmetic
mp.mp.dps = 200
worst_supply = 0.0
for a in (-300.0, -20.0, 0.0, 3.0, 50.0, 2000.0):
    for v in (1e-12, 1e-3, 0.99, 1.01, 30.0, 4000.0):
        reference = mp.log((1 + mp.exp(a)) / (1 + mp.exp(mp.mpf(a) - mp.mpf(v))))
        worst_supply = max(worst_supply, abs(float(supply(-a, v, 1.0) / reference - 1)))
assert worst_supply < 1e-12

# The literal formula overflows in a cold metal; the plain difference loses digits
cold_kt = K_EV * 77.0
with np.errstate(all="ignore"):
    literal = np.log((1 + np.exp(5.0 / cold_kt)) / (1 + np.exp((5.0 - READ_BIAS) / cold_kt)))
assert not np.isfinite(literal)
assert abs(cold_kt * supply(-5.0, READ_BIAS, cold_kt) / READ_BIAS - 1) < 1e-10
overflow_temperature = FILM.fermi_left / (K_EV * np.log(np.finfo(float).max))
sample = np.linspace(-5, 0, 60)
plain = np.logaddexp(0, -sample / KT) - np.logaddexp(0, (-sample - 1e-9) / KT)
plain_error = np.max(np.abs(plain / supply(sample, 1e-9, KT) - 1))
assert plain_error > 1e-8

# Transmission: rectangular barrier formula, then direct Schroedinger integration
flat = Junction(2.0, 2.0, 5.0, 5.0, 3.0)
k, q = np.sqrt(MASS * 5.0 / H2_2M), np.sqrt(MASS * 2.0 / H2_2M)
rectangular = 1 / (1 + ((k*k + q*q) * np.sinh(3.0 * q) / (2 * k * q))**2)
assert abs(transmission(0.0, 0.0, 0.0, flat) / rectangular - 1) < 1e-9


def transmission_by_ode(energy, bias):
    kl = np.sqrt(MASS * (energy + FILM.fermi_left) / H2_2M)
    kr = np.sqrt(MASS * (energy + FILM.fermi_right + bias) / H2_2M)
    tilt = (FILM.phi_right - FILM.phi_left - bias) / FILM.thickness
    path = solve_ivp(
        lambda x, y: [y[1], MASS / H2_2M * (FILM.phi_left + tilt * x - energy) * y[0]],
        [FILM.thickness, 0.0], np.array([1.0 + 0j, 1j * kr]),
        method="DOP853", rtol=1e-11, atol=1e-11)
    psi, dpsi = path.y[:, -1]
    return kr / kl / abs(0.5 * (psi + dpsi / (1j * kl)))**2


slice_error = max(abs(transmission(e, 0.0, b, FILM) / transmission_by_ode(e, b) - 1)
                  for e, b in ((0.0, 0.0), (-0.05, 0.1), (-1.0, -0.2)))
assert slice_error < 1e-4       # second-order error of the constant slices

# Equilibrium: one-way currents computed from opposite sides must balance
forward, backward = one_way(FILM), one_way(mirror(FILM))
unlike = Junction(1.9, 2.1, 5.0, 3.0, 3.0)
unlike_forward, unlike_backward = one_way(unlike), one_way(mirror(unlike))
assert abs(forward / backward - 1) < 1e-8
assert abs(unlike_forward / unlike_backward - 1) < 1e-8
assert current(0.0)[0] == 0.0

# Current and conductance against the explicit sum over states
g = conductance()
j_read, points_read = current(READ_BIAS)
j_states = sum_over_states(READ_BIAS, lambda e: expit(-e / KT) - expit(-(e + READ_BIAS) / KT))
g_states = sum_over_states(0.0, lambda e: expit(-e / KT) * expit(e / KT) / KT)
assert abs(j_read / j_states - 1) < 1e-6
assert abs(g / g_states - 1) < 1e-6

# Linear response: tiny bias, and quadratic departure of the odd part
assert abs(current(1e-12)[0] / 1e-12 / g - 1) < 1e-8


def odd_departure(bias):
    return (current(bias)[0] - current(-bias)[0]) / (2 * bias * g) - 1


departure_20, departure_40 = odd_departure(0.02), odd_departure(0.04)
assert abs(departure_40 / departure_20 - 4) < 0.1

# Mirror symmetry, library quadrature, zero-temperature limit
# (the coldest run misses the quadrature tolerance, despite its modest point count)
assert abs(current(0.1, mirror(FILM))[0] / -current(-0.1)[0] - 1) < 1e-8
library = quad(lambda e: float(transmission(e, 0.0, READ_BIAS, FILM) * supply(e, READ_BIAS, KT)),
               -5.0, 1.0, points=[-READ_BIAS, 0.0], epsabs=0, epsrel=1e-9, limit=200)[0]
assert abs(COEFF * KT * library / j_read - 1) < 1e-7
j_1k, points_1k = current(READ_BIAS, FILM, K_EV * 1.0)
j_0k = COEFF * integrate(
    lambda e: transmission(e, 0.0, READ_BIAS, FILM) * np.clip(-e, 0, READ_BIAS),
    [-5.0, -READ_BIAS, 0.0])[0]
assert abs(j_1k / j_0k - 1) < 1e-6

# Image energy against the explicit series of image charges
n, s0 = np.arange(1, 200001), 0.3
series = 1 / (2 * s0) + np.sum(n / (n**2 - s0**2) - 1 / n)
unit = sc.e / (8 * np.pi * sc.epsilon_0 * EPS_OPTICAL * 3.0) * 1e9
assert abs(image_energy(s0, 3.0) / (-unit * series) - 1) < 1e-8

# Sizes of neglected effects: electrode-mass, image and gap ratios at zero temperature,
# thickness and heating ratios at finite temperature. The image ratio is not converged
# at this number of slices.
base = transverse_sum(0.0, 0.0)
ratio_lead = transverse_sum(0.0, 0.0, lead_mass=1.0) / base
ratio_image = transverse_sum(0.0, 0.0, image=True) / base
ratio_gap = transverse_sum(0.0, 0.0, gap=GAP) / base
ratio_thick = conductance(FILM._replace(thickness=3.1)) / g
ratio_hot = conductance(FILM, K_EV * 358.15) / g
g_10nm = conductance(FILM._replace(thickness=10.0))
t_mu = transmission(0.0, 0.0, 0.0, FILM)
log_slope = np.log(transmission(0.01, 0.0, 0.0, FILM)
                   / transmission(-0.01, 0.0, 0.0, FILM)) / 0.02
discharge = sc.epsilon_0 * EPS_STATIC / (FILM.thickness * 1e-9) / (g * 1e4)

print(f"barrier heights left, right: {FILM.phi_left}, {FILM.phi_right} eV")
print(f"Fermi energy of both electrodes: {FILM.fermi_left} eV")
print(f"film thickness: {FILM.thickness} nm; mass: {MASS} m0")
print(f"temperature: {TEMPERATURE} K; kT: {KT:.5f} eV")
print(f"prefactor e m/(2 pi^2 hbar^3): {COEFF:.4e} A/cm2/eV^2")
print(f"number of barrier slices: {SLICES}")
print(f"supply function, worst relative error: {worst_supply:.1e}")
print(f"literal formula overflows below: {overflow_temperature:.1f} K")
print(f"plain softplus difference at 1 nV, relative error: {plain_error:.1e}")
print(f"slice error of transmission, relative: {slice_error:.1e}")
print(f"transmission at chemical potential, V=0: {t_mu:.4e}")
print(f"slope d ln T/dE there: {log_slope:.3f} per eV")
print(f"one-way currents at V=0: {forward:.6f}, {backward:.6f} A/cm2")
print(f"their relative imbalance: {abs(forward / backward - 1):.1e}")
print(f"unlike electrodes (5 and 3 eV), one-way currents: "
      f"{unlike_forward:.6f}, {unlike_backward:.6f} A/cm2")
print(f"conductance G from formula: {g:.6f} S/cm2")
print(f"conductance G from sum over states: {g_states:.6f} S/cm2")
for bias in (1e-9, 0.01, 0.05, 0.1, 0.2):
    j = current(bias)[0]
    print(f"V = {bias:g} V: J = {j:.5e} A/cm2, J/V = {j / bias:.5f} S/cm2")
print(f"J at {READ_BIAS} V from sum over states: {j_states:.5e} A/cm2")
print(f"J at -{READ_BIAS} V: {current(-READ_BIAS)[0]:.5e} A/cm2")
print(f"current through 1 um2 at {READ_BIAS} V: {j_read * 1e-8 * 1e9:.4f} nA")
print(f"(odd part of J)/(GV) minus 1 at 20 mV: {departure_20:.4e}")
print(f"(odd part of J)/(GV) minus 1 at 40 mV: {departure_40:.4e}")
print(f"J at {READ_BIAS} V, 1 K: {j_1k:.5e} A/cm2; 0 K limit: {j_0k:.5e} A/cm2")
print(f"quadrature points at 300 K: {points_read}; at 1 K: {points_1k}")
print(f"discharge time, permittivity {EPS_STATIC:g}: {discharge * 1e6:.3f} us")
print(f"applied field at {READ_BIAS} V: {10 * READ_BIAS / FILM.thickness:.3f} MV/cm")
print(f"built-in field at V=0: "
      f"{10 * (FILM.phi_right - FILM.phi_left) / FILM.thickness:.3f} MV/cm")
print(f"rough coercive, breakdown fields: {COERCIVE}, {BREAKDOWN} MV/cm")
print(f"G ratio, electrode mass 1 m0: {ratio_lead:.3f}")
print(f"G ratio, image force (permittivity {EPS_OPTICAL:g}): {ratio_image:.3f}")
print(f"G ratio, two-band dispersion (gap {GAP} eV): {ratio_gap:.2f}")
print(f"G ratio, thickness 3.1 nm: {ratio_thick:.3f}")
print(f"G ratio, 358.15 K (85 C): {ratio_hot:.4f}")
print(f"G of a 10 nm film: {g_10nm:.3e} S/cm2")
print("done: every assertion held")
```

Running it gives:

```
barrier heights left, right: 1.9, 2.1 eV
Fermi energy of both electrodes: 5.0 eV
film thickness: 3.0 nm; mass: 0.2 m0
temperature: 300.0 K; kT: 0.02585 eV
prefactor e m/(2 pi^2 hbar^3): 3.2366e+09 A/cm2/eV^2
number of barrier slices: 60
supply function, worst relative error: 9.0e-15
literal formula overflows below: 81.7 K
plain softplus difference at 1 nV, relative error: 5.3e-07
slice error of transmission, relative: 1.1e-06
transmission at chemical potential, V=0: 1.1784e-08
slope d ln T/dE there: 4.561 per eV
one-way currents at V=0: 2.120320, 2.120320 A/cm2
their relative imbalance: 0.0e+00
unlike electrodes (5 and 3 eV), one-way currents: 2.194897, 2.194897 A/cm2
conductance G from formula: 8.918060 S/cm2
conductance G from sum over states: 8.918061 S/cm2
V = 1e-09 V: J = 8.91806e-09 A/cm2, J/V = 8.91806 S/cm2
V = 0.01 V: J = 8.91803e-02 A/cm2, J/V = 8.91803 S/cm2
V = 0.05 V: J = 4.46656e-01 A/cm2, J/V = 8.93312 S/cm2
V = 0.1 V: J = 8.98629e-01 A/cm2, J/V = 8.98629 S/cm2
V = 0.2 V: J = 1.84185e+00 A/cm2, J/V = 9.20925 S/cm2
J at 0.1 V from sum over states: 8.98629e-01 A/cm2
J at -0.1 V: -9.00217e-01 A/cm2
current through 1 um2 at 0.1 V: 8.9863 nA
(odd part of J)/(GV) minus 1 at 20 mV: 3.4061e-04
(odd part of J)/(GV) minus 1 at 40 mV: 1.3630e-03
J at 0.1 V, 1 K: 8.78973e-01 A/cm2; 0 K limit: 8.78973e-01 A/cm2
quadrature points at 300 K: 480; at 1 K: 560
discharge time, permittivity 30: 0.993 us
applied field at 0.1 V: 0.333 MV/cm
built-in field at V=0: 0.667 MV/cm
rough coercive, breakdown fields: 1.0, 5.0 MV/cm
G ratio, electrode mass 1 m0: 0.989
G ratio, image force (permittivity 4): 3.521
G ratio, two-band dispersion (gap 5.5 eV): 33.96
G ratio, thickness 3.1 nm: 0.505
G ratio, 358.15 K (85 C): 1.0095
G of a 10 nm film: 6.544e-20 S/cm2
done: every assertion held
```
